# Wagner's Active-to-Passive Oxygen Threshold for Silicon in a Gas Boundary Layer: verification in Python

```python
"""Active-to-passive oxygen threshold of bare silicon in a flowing dilute gas.

Result under test: p_th = (1/2) (k_S/k_O) p_star, which becomes Wagner's
p_th = (1/2) sqrt(D_S/D_O) p_star when k is proportional to sqrt(D).
O = O2, S = SiO, k = mass-transfer coefficient, D = diffusivity in the carrier,
p_star = SiO pressure in equilibrium with Si and SiO2 together.
All material and flow parameters are round model values, in SI units.
"""
import numpy as np
from scipy.constants import R, bar
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar

T = 1500.0
P_TOTAL = 1.0 * bar
H_SIO, S_SIO = 700e3, 340.0       # Si + SiO2 -> 2 SiO, per mole of reaction
H_OX, S_OX = -900e3, -170.0       # Si + O2 -> SiO2
D_O, D_S, D_OS = 2.5e-4, 1.6e-4, 2.0e-4
NU, U, L = 2.0e-4, 2.0, 0.05      # kinematic viscosity, speed, plate length
V_M = 1.2e-5                      # molar volume of the solid


def g_sio(temp):
    return H_SIO - temp * S_SIO


def g_ox(temp):
    return H_OX - temp * S_OX


def p_star_formula(temp):
    return bar * np.exp(-g_sio(temp) / (2 * R * temp))


def box_pressure(gibbs_per_gas_mole, temp):
    """Gas pressure minimizing the Helmholtz energy of a closed box."""
    g = gibbs_per_gas_mole / (R * temp)
    res = minimize_scalar(lambda q: np.exp(q) * (g + q - 1),
                          bounds=(-80, 5), method="bounded",
                          options={"xatol": 1e-10})
    assert res.success
    return bar * np.exp(res.x)


# Equilibrium pressures: mass-action formulas against minimization.
p_star = p_star_formula(T)
p_ow = bar * np.exp(g_ox(T) / (R * T))
p_star_box = box_pressure(g_sio(T) / 2, T)
p_ow_box = box_pressure(-g_ox(T), T)
assert abs(p_star_box / p_star - 1) < 1e-5
assert abs(p_ow_box / p_ow - 1) < 1e-4
T1, T2 = 1450.0, 1550.0
slope = (np.log(box_pressure(g_sio(T2) / 2, T2)
                / box_pressure(g_sio(T1) / 2, T1)) / (1 / T2 - 1 / T1))
assert abs(slope / (-H_SIO / (2 * R)) - 1) < 1e-4

# Blasius flow: f''' + f f''/2 = 0; the fourth state is the integral of f.
ETA_MAX = 12.0


def blasius_rhs(eta, s):
    return [s[1], s[2], -0.5 * s[0] * s[2], s[0]]


trial = solve_ivp(blasius_rhs, (0, ETA_MAX), [0, 0, 1, 0],
                  rtol=1e-10, atol=1e-12)
curvature = trial.y[1, -1] ** -1.5
flow = solve_ivp(blasius_rhs, (0, ETA_MAX), [0, 0, curvature, 0],
                 rtol=1e-10, atol=1e-12, dense_output=True)
assert abs(flow.y[1, -1] - 1) < 1e-7
eta_tab = np.linspace(0, ETA_MAX, 2001)
f_tab, fp_tab = flow.sol(eta_tab)[:2]
v_tab = eta_tab * fp_tab - f_tab


def wall_gradient(sc):
    """Dimensionless species gradient g(Sc) at a no-slip wall."""
    def inner(e):
        return np.exp(-0.5 * sc * flow.sol(e)[3])
    f_end, int_end = flow.y[0, -1], flow.y[3, -1]

    def outer(s):
        return np.exp(-0.5 * sc * (int_end + f_end * s + s * s / 2))
    total = quad(inner, 0, 0.5)[0] + quad(inner, 0.5, ETA_MAX)[0]
    total += quad(outer, 0, 14 / np.sqrt(sc), limit=200)[0]
    return 1 / total


def diffusivity_exponent(sc):
    """Local exponent n in k ~ D**n for the no-slip layer."""
    r = 1.05
    return 1 - np.log(wall_gradient(sc * r) / wall_gradient(sc / r)) / (
        2 * np.log(r))


n_small, n_large = diffusivity_exponent(1e-6), diffusivity_exponent(1e4)
assert abs(n_small - 1 / 2) < 2e-3
assert abs(n_large - 2 / 3) < 2e-3


def k_plug(d):
    return 2 * np.sqrt(d * U / (np.pi * L))


def k_noslip(d):
    return 2 * d * wall_gradient(NU / d) * np.sqrt(U / (NU * L))


def march(no_slip, d_s, n=500, steps=1500, height=0.025):
    """March O2 and SiO downstream; bulk O2 pressure is one.

    The wall absorbs all O2 and emits two SiO per O2 at each position.
    The grid is clustered at the wall to resolve the thin initial layer.
    Returns wall SiO pressure at L/4 and L, and the mean O2 coefficient.
    """
    y = height * np.linspace(0, 1, n + 1) ** 2
    h = y[1]
    below, above = np.diff(y)[:-1], np.diff(y)[1:]
    both = below + above
    second_low, second_up = 2 / (below * both), 2 / (above * both)
    first_low, first_up = -above / (below * both), below / (above * both)
    ox, sio = np.ones(n + 1), np.zeros(n + 1)
    ox[0] = 0
    x_old, uptake, wall = 0.0, 0.0, []

    def advance(c, d, u, v, dx, flux, top):
        ab, rhs = np.zeros((3, n + 1)), u / dx * c
        low = v[1:-1] * first_low - d * second_low
        up = v[1:-1] * first_up - d * second_up
        ab[0, 2:], ab[2, :-2] = up, low
        ab[1, 1:-1] = u[1:-1] / dx - low - up
        ab[1, -1], rhs[-1] = 1, top
        if flux is None:
            ab[1, 0], rhs[0] = 1, 0
        else:
            storage = (3 * u[0] + u[1]) / 4 * h / (2 * dx)
            ab[1, 0], ab[0, 1] = d / h + storage, -d / h
            rhs[0] = flux + storage * c[0]
        return solve_banded((1, 1), ab, rhs)

    for i in range(1, steps + 1):
        x = L * (i / steps) ** 2
        dx = x - x_old
        if no_slip:
            eta = y * np.sqrt(U / (NU * x))
            u = U * np.interp(eta, eta_tab, fp_tab)
            v = 0.5 * np.sqrt(NU * U / x) * np.interp(eta, eta_tab, v_tab)
        else:
            u, v = np.full(n + 1, U), np.zeros(n + 1)
        ox = advance(ox, D_O, u, v, dx, None, 1.0)
        flux_o = D_O * ox[1] / h
        sio = advance(sio, d_s, u, v, dx, 2 * flux_o, 0.0)
        uptake += flux_o * dx
        wall.append(sio[0])
        x_old = x
    return wall[steps // 2 - 1], wall[-1], uptake / L


# Coupled transport against the threshold formulas. Tolerances cover the
# finite grid and the finite downstream steps.
plug_quarter, plug_end, plug_k = march(False, D_S)
slip_quarter, slip_end, slip_k = march(True, D_S)
D_ALT = 1.0e-4
_, alt_end, _ = march(False, D_ALT)
ratio_plug = np.sqrt(D_S / D_O)
ratio_noslip = k_noslip(D_S) / k_noslip(D_O)
for value in (plug_quarter, plug_end):
    assert abs(value * ratio_plug / 2 - 1) < 0.01
for value in (slip_quarter, slip_end):
    assert abs(value * ratio_noslip / 2 - 1) < 0.015
assert abs(alt_end * np.sqrt(D_ALT / D_O) / 2 - 1) < 0.01
assert abs(plug_k / k_plug(D_O) - 1) < 0.02
assert abs(slip_k / k_noslip(D_O) - 1) < 0.02


def film_threshold(x_s):
    """Bulk O2 fraction from the Maxwell-Stefan film with wall SiO x_s."""
    def rhs(s, x):
        xo, xs = x
        carrier = 1 - xo - xs
        drag = (xs + 2 * xo) / D_OS
        return [carrier / D_O + drag, -2 * carrier / D_S - drag]

    def sio_gone(s, x):
        return x[1]
    sio_gone.terminal = True
    sio_gone.direction = -1
    res = solve_ivp(rhs, (0, 5 * x_s * D_S), [0, x_s], events=sio_gone,
                    rtol=1e-10, atol=1e-14, max_step=x_s * D_S / 20)
    assert len(res.t_events[0]) == 1
    return res.y_events[0][0][0]


def film_departure(x_s):
    return film_threshold(x_s) / (0.5 * D_S / D_O * x_s) - 1


x_star = p_star / P_TOTAL
dep_model, dep_tenth = film_departure(x_star), film_departure(0.1)
assert abs(dep_model) < x_star
assert abs(film_departure(2e-3) / film_departure(1e-3) - 2) < 0.02

# Worked example.
p_wagner = 0.5 * ratio_plug * p_star
p_noslip = 0.5 * ratio_noslip * p_star
p_film = 0.5 * D_S / D_O * p_star
n_gas = np.log(ratio_noslip) / np.log(D_S / D_O)
assert 1 / 2 < n_gas < 2 / 3
assert p_ow / p_wagner < 1e-10
loss_plug = k_plug(D_S) * p_star / (R * T)
loss_noslip = k_noslip(D_S) * p_star / (R * T)
# The loss must also follow from the marched oxygen uptake at threshold.
assert abs(2 * plug_k * p_wagner / (R * T) / loss_plug - 1) < 0.02
assert abs(2 * slip_k * p_noslip / (R * T) / loss_noslip - 1) < 0.02
# Saturation of SiO2 in a nominal mixture with half of each boundary pressure.
# The two half pressures do not occur at the same point of the plug-flow layer.
saturation = 0.5 * np.sqrt(0.5 * p_wagner / p_ow_box)
g_smoke = (g_ox(T) - g_sio(T)) / 2
direct = (np.exp(-g_smoke / (R * T)) * (0.5 * p_star / bar)
          * np.sqrt(0.5 * p_wagner / bar))
assert abs(saturation / direct - 1) < 1e-4


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", T, "K")
show("total pressure", P_TOTAL, "Pa", ".0f")
show("reaction enthalpy Si+SiO2->2SiO", H_SIO / 1e3, "kJ/mol")
show("reaction entropy Si+SiO2->2SiO", S_SIO, "J/(mol K)")
show("reaction enthalpy Si+O2->SiO2", H_OX / 1e3, "kJ/mol")
show("reaction entropy Si+O2->SiO2", S_OX, "J/(mol K)")
show("Gibbs energy Si+SiO2->2SiO", g_sio(T) / 1e3, "kJ/mol")
show("Gibbs energy Si+O2->SiO2", g_ox(T) / 1e3, "kJ/mol")
show("D of O2 in carrier", D_O, "m^2/s")
show("D of SiO in carrier", D_S, "m^2/s")
show("D of O2-SiO pair", D_OS, "m^2/s")
show("kinematic viscosity", NU, "m^2/s")
show("flow speed", U, "m/s")
show("plate length", L, "m")
show("molar volume of silicon, model", V_M, "m^3/mol")
show("Reynolds number", U * L / NU)
show("Schmidt number O2", NU / D_O)
show("Schmidt number SiO", NU / D_S)
show("equilibrium SiO pressure p_star", p_star, "Pa")
show("p_star by free-energy minimization", p_star_box, "Pa")
show("equilibrium O2 pressure over Si and its oxide", p_ow, "Pa", ".3e")
show("k ratio SiO/O2, plug flow", ratio_plug)
show("k ratio SiO/O2, no-slip flow", ratio_noslip)
show("k ratio SiO/O2, common film", D_S / D_O)
show("Wagner threshold", p_wagner, "Pa")
show("Wagner threshold converted", p_wagner / bar, "bar", ".3e")
show("no-slip threshold", p_noslip, "Pa")
show("common-film threshold", p_film, "Pa")
show("marched plug-flow threshold", p_star / plug_end, "Pa")
show("marched no-slip threshold", p_star / slip_end, "Pa")
show("marched wall SiO / bulk O2, plug, L/4", plug_quarter)
show("marched wall SiO / bulk O2, plug, L", plug_end)
show("effective D exponent, no-slip example", n_gas)
show("D exponent at Sc=1e-6", n_small)
show("D exponent at Sc=1e4", n_large)
show("alternative D of SiO in test", D_ALT, "m^2/s")
show("marched k ratio for alternative D", 2 / alt_end)
show("square-root k ratio for alternative D", np.sqrt(D_ALT / D_O))
show("SiO mole fraction at wall", x_star, "", ".3e")
show("film correction, example", 100 * dep_model, "%", ".3f")
show("film correction, SiO fraction 0.1", 100 * dep_tenth, "%", ".2f")
show("mean k of O2, plug flow", k_plug(D_O), "m/s")
show("mean k of SiO, plug flow", k_plug(D_S), "m/s")
show("effective thickness O2, plug", 1e3 * D_O / k_plug(D_O), "mm")
show("effective thickness SiO, plug", 1e3 * D_S / k_plug(D_S), "mm")
show("mean k of SiO, no-slip flow", k_noslip(D_S), "m/s")
show("mean Si loss at threshold, plug flow", loss_plug, "mol/(m^2 s)", ".3e")
show("mean Si loss at threshold, no-slip flow", loss_noslip, "mol/(m^2 s)", ".3e")
show("mean recession at threshold, plug", loss_plug * V_M * 3.6e9, "um/h")
show("mean recession at threshold, no-slip", loss_noslip * V_M * 3.6e9, "um/h")
show("SiO2 saturation ratio, nominal half pressures", saturation, "", ".3e")
for temp in (1400.0, 1600.0):
    show(f"Wagner threshold at {temp:.0f} K",
         0.5 * ratio_plug * p_star_formula(temp), "Pa")
show("slope of ln p_star against 1/T", slope, "K", ".0f")
print("every check passed")
```

Output:

```
temperature: 1500 K
total pressure: 100000 Pa
reaction enthalpy Si+SiO2->2SiO: 700 kJ/mol
reaction entropy Si+SiO2->2SiO: 340 J/(mol K)
reaction enthalpy Si+O2->SiO2: -900 kJ/mol
reaction entropy Si+O2->SiO2: -170 J/(mol K)
Gibbs energy Si+SiO2->2SiO: 190 kJ/mol
Gibbs energy Si+O2->SiO2: -645 kJ/mol
D of O2 in carrier: 0.00025 m^2/s
D of SiO in carrier: 0.00016 m^2/s
D of O2-SiO pair: 0.0002 m^2/s
kinematic viscosity: 0.0002 m^2/s
flow speed: 2 m/s
plate length: 0.05 m
molar volume of silicon, model: 1.2e-05 m^3/mol
Reynolds number: 500
Schmidt number O2: 0.8
Schmidt number SiO: 1.25
equilibrium SiO pressure p_star: 49.19 Pa
p_star by free-energy minimization: 49.19 Pa
equilibrium O2 pressure over Si and its oxide: 3.464e-18 Pa
k ratio SiO/O2, plug flow: 0.8
k ratio SiO/O2, no-slip flow: 0.7486
k ratio SiO/O2, common film: 0.64
Wagner threshold: 19.68 Pa
Wagner threshold converted: 1.968e-04 bar
no-slip threshold: 18.41 Pa
common-film threshold: 15.74 Pa
marched plug-flow threshold: 19.68 Pa
marched no-slip threshold: 18.41 Pa
marched wall SiO / bulk O2, plug, L/4: 2.5
marched wall SiO / bulk O2, plug, L: 2.5
effective D exponent, no-slip example: 0.6488
D exponent at Sc=1e-6: 0.5005
D exponent at Sc=1e4: 0.6667
alternative D of SiO in test: 0.0001 m^2/s
marched k ratio for alternative D: 0.6325
square-root k ratio for alternative D: 0.6325
SiO mole fraction at wall: 4.919e-04
film correction, example: 0.034 %
film correction, SiO fraction 0.1: 7.45 %
mean k of O2, plug flow: 0.1128 m/s
mean k of SiO, plug flow: 0.09027 m/s
effective thickness O2, plug: 2.216 mm
effective thickness SiO, plug: 1.772 mm
mean k of SiO, no-slip flow: 0.05138 m/s
mean Si loss at threshold, plug flow: 3.560e-04 mol/(m^2 s)
mean Si loss at threshold, no-slip flow: 2.026e-04 mol/(m^2 s)
mean recession at threshold, plug: 15.38 um/h
mean recession at threshold, no-slip: 8.754 um/h
SiO2 saturation ratio, nominal half pressures: 8.427e+08
Wagner threshold at 1400 K: 2.651 Pa
Wagner threshold at 1600 K: 113.7 Pa
slope of ln p_star against 1/T: -42095 K
every check passed
```
